**Pauli blocking of the 1s exciton amplitude in two dimensions**

For the envelope $e^{-r/a}$ and $n$ excitons per area, all at rest, in one spin-valley species, the amplitude $\sum_k\phi_k(1-f_e-f_h)$ falls by the fraction $16\pi na^2/7$ to first order. Here $\phi_k$ is the momentum-space envelope, and $f_e$, $f_h$ are the electron and hole occupations. The program asserts that numerical integrals reproduce the coefficient, and that the blocking factor and the two-exciton occupations hold in an explicit Fock space. For twenty excitons that all share one state at rest, with full exclusion, it asserts that the deviation from the linear law is small and halves with the density. Thermal averages are computed in real and in momentum space and must agree. For rough parameters of encapsulated MoSe$_2$ at $5\times10^{11}\ \mathrm{cm^{-2}}$ per species, the output gives $a=1.048$ nm and a blocking fraction of 3.9 % for excitons at rest; with thermal motion at 300 K it is 3.4 %. A Hartree-Fock calculation without screening by the excitons themselves, which lets the envelope respond, gives a 5.7 % loss of line strength.

## Check in Python

```python
"""
Pauli blocking of the 1s exciton amplitude in two dimensions.
Result under test: for the envelope exp(-r/a) and n excitons at rest per area in one
spin-valley species, sum_k phi_k (1 - f_e - f_h) lies below sum_k phi_k by the
fraction 16 pi n a^2 / 7, to first order in n a^2.
phi_k: normalized envelope in momentum space; f_e, f_h: occupations of electron
and hole states; a: decay length of the envelope amplitude.
Hartree atomic units inside; printed values carry their own units.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import j0, j1, jn_zeros, kv, struve, y0

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
KB = const.k / const.e / HARTREE_EV          # hartree per kelvin
PER_CM2 = (BOHR_NM * 1e-7) ** 2              # 1/cm^2 -> 1/bohr^2


def gauss(upper, count, power=1):
    """Nodes and weights on [0, upper], crowded at zero when power > 1."""
    t, w = np.polynomial.legendre.leggauss(count)
    t, w = (t + 1) / 2, w / 2
    return upper * t**power, upper * power * t**(power - 1) * w


def phi_momentum(k):
    """Closed form of the normalized envelope for a = 1."""
    return np.sqrt(8 * np.pi) / (1 + k**2) ** 1.5


def blocking_fraction(n, a):
    return 16 * np.pi * n * a**2 / 7


# --- Coefficient from the definition, all integrals numerical, a = 1 ---
r, wr = gauss(40.0, 1200)
k, wk = gauss(30.0, 240)
norm = 1 / np.sqrt(np.sum(2 * np.pi * r * wr * np.exp(-2 * r)))
phi_num = j0(np.outer(k, r)) @ (2 * np.pi * r * wr * norm * np.exp(-r))
assert np.allclose(phi_num, phi_momentum(k), atol=1e-7)
coef_numeric = 2 * np.sum(k * wk * phi_num**3) / (2 * np.pi) / norm
coef_formula = blocking_fraction(1.0, 1.0)
assert abs(coef_numeric / coef_formula - 1) < 1e-6


# --- Fermion algebra in an explicit Fock space ---
def pair_occupation(x, number):
    """Exact occupations in (B^dagger)^number |vacuum>, with x = phi_k^2/A."""
    power_sums = [np.sum(x**j) for j in range(number + 1)]
    e = [1.0]
    for m in range(1, number + 1):
        e.append(sum((-1) ** (j - 1) * e[m - j] * power_sums[j]
                     for j in range(1, m + 1)) / m)
    without_k = np.ones_like(x)
    for j in range(1, number):
        without_k = e[j] - x * without_k
    return x * without_k / e[number]


def annihilator(mode, modes):
    result = np.eye(1)
    lower, parity = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
    for j in range(modes):
        factor = parity if j < mode else lower if j == mode else np.eye(2)
        result = np.kron(result, factor)
    return result


small_phi = np.array([0.8, 0.5, 0.33])
small_phi /= np.linalg.norm(small_phi)
electrons = [annihilator(j, 6) for j in range(3)]
holes = [annihilator(j + 3, 6) for j in range(3)]
polarization = sum(h @ e for e, h in zip(electrons, holes))
create = sum(p * e.T @ h.T for p, e, h in zip(small_phi, electrons, holes))
commutator = polarization @ create - create @ polarization
blocked = sum(p * (np.eye(64) - e.T @ e - h.T @ h)
              for p, e, h in zip(small_phi, electrons, holes))
assert np.allclose(commutator, blocked, atol=1e-12)
vacuum = np.eye(64)[0]
two_pairs = create @ create @ vacuum
two_pairs /= np.linalg.norm(two_pairs)
for carriers in (electrons, holes):
    occupation = [two_pairs @ c.T @ c @ two_pairs for c in carriers]
    assert np.allclose(occupation, pair_occupation(small_phi**2, 2), atol=1e-12)


# --- Many excitons on a momentum lattice with exact exclusion ---
def lattice_ratio(na2, number=20):
    """Exact blocking fraction divided by the linear law."""
    length = np.sqrt(number / na2)
    top = int(15 * length / (2 * np.pi))
    axis = 2 * np.pi * np.arange(-top, top + 1) / length
    phi = phi_momentum(np.hypot(axis[:, None], axis[None, :])).ravel()
    x = phi**2 / length**2
    x /= x.sum()
    loss = 2 * np.sum(phi * pair_occupation(x, number)) / length**2
    return loss / np.sqrt(2 / np.pi) / blocking_fraction(na2, 1.0)


# --- Thermal centre-of-mass motion, by a real-space overlap ---
def thermal_fraction(n, a, m_e, m_h, temperature):
    s, ws = gauss(40.0, 600, 2)
    overlap = s**2 * kv(2, s) / 2
    spread = (m_e + m_h) * KB * temperature * a**2
    damping = sum(np.exp(-(m / (m_e + m_h)) ** 2 * spread * s**2 / 2)
                  for m in (m_e, m_h))
    return n * a**2 * np.sum(2 * np.pi * s * ws * np.exp(-s) * overlap * damping)


def thermal_fraction_momentum(n, a, m_e, m_h, temperature):
    """Same quantity as an explicit average over exciton momenta."""
    y, wy = np.polynomial.laguerre.laggauss(24)
    q_total = a * np.sqrt(2 * (m_e + m_h) * KB * temperature * y)
    kk, wkk = gauss(40.0, 200, 2)
    angle = 2 * np.pi * (np.arange(64) + 0.5) / 64
    result = 0.0
    for m in (m_e, m_h):
        for q, weight in zip(m / (m_e + m_h) * q_total, wy):
            distance = np.sqrt(kk[:, None]**2 + q**2
                               - 2 * kk[:, None] * q * np.cos(angle))
            filled = np.mean(phi_momentum(distance) ** 2, axis=1)
            result += weight * np.sum(kk * wkk * phi_momentum(kk) * filled)
    return n * a**2 * result / (2 * np.pi) / np.sqrt(2 / np.pi)


# --- Exciton in a large disc, expanded in Bessel functions ---
class DiscExciton:
    def __init__(self, attraction, mass, radius, modes):
        zeros = jn_zeros(0, modes)
        self.k = zeros / radius
        self.contact = 1 / (np.sqrt(np.pi) * radius * np.abs(j1(zeros)))
        self.r, weight = gauss(radius, 1000, 2)
        self.area = 2 * np.pi * self.r * weight
        self.basis = self.contact[:, None] * j0(np.outer(self.k, self.r))
        self.w = attraction(self.r)
        self.v = (self.basis * (self.area * self.w)) @ self.basis.T
        self.kinetic = self.k**2 / (2 * mass)
        energies, vectors = np.linalg.eigh(np.diag(self.kinetic) - self.v)
        self.energy = energies[0]
        self.c = vectors[:, 0] * np.sign(self.contact @ vectors[:, 0])

    def filling(self, n):
        """Sum of electron and hole occupations at the disc momenta."""
        return 2 * n * (self.c / self.contact) ** 2

    def rigid_fraction(self, n):
        return (self.contact @ (self.c * self.filling(n))
                / (self.contact @ self.c))

    def line(self, n):
        """Hartree-Fock line strength, and the same from a driven response."""
        filling = self.filling(n)
        assert filling.max() < 1
        density_r = (self.contact * filling) @ self.basis
        exchange = (self.basis @ (self.area * self.w * density_r)) / self.contact
        diagonal = np.diag(self.kinetic - exchange)
        root = np.sqrt(1 - filling)
        energies, vectors = np.linalg.eigh(
            diagonal - root[:, None] * self.v * root[None, :])
        strength = (self.contact @ (root * vectors[:, 0])) ** 2
        eta = 1e-8
        operator = diagonal - (1 - filling)[:, None] * self.v
        shifted = operator - (energies[0] + 1j * eta) * np.eye(len(root))
        driven = np.linalg.solve(shifted, (1 - filling) * self.contact)
        return strength, eta * abs(self.contact @ driven)


# The ideal 2D Coulomb problem has energy -2 hartree and envelope exp(-2r).
# Its cusp leaves a slowly closing momentum tail, hence the energy tolerance.
ideal = DiscExciton(lambda x: 1 / x, 1.0, 7.5, 160)
ideal_shape = np.sqrt(8 / np.pi) * np.exp(-2 * ideal.r)
ideal_overlap = np.sum(ideal.area * (ideal.c @ ideal.basis) * ideal_shape)
assert abs(ideal.energy + 2) < 1e-2
assert ideal_overlap > 0.999

# --- Worked example: rough values for encapsulated monolayer MoSe2 ---
m_e, m_h = 0.7, 0.7
kappa, screening_nm, density_cm2 = 4.5, 4.0, 5e11
mu, total_mass = m_e * m_h / (m_e + m_h), m_e + m_h
r0, n = screening_nm / BOHR_NM, density_cm2 * PER_CM2


def keldysh(x):
    z = kappa * x / r0
    return np.pi / (2 * r0) * (struve(0, z) - y0(z))


def trial_energy(a):
    s, ws = gauss(20.0, 300, 2)
    potential = np.sum(4 * s * ws * np.exp(-2 * s) * keldysh(a * s))
    return 1 / (2 * mu * a**2) - potential


best = minimize_scalar(trial_energy, bounds=(5, 60), method="bounded",
                       options={"xatol": 1e-7})
a = best.x
na2 = n * a**2
fraction = blocking_fraction(n, a)

ratio_full, ratio_half = lattice_ratio(na2), lattice_ratio(na2 / 2)
assert abs(ratio_full - 1) < 0.05
assert abs((ratio_half - 1) / (ratio_full - 1) - 0.5) < 0.05

assert abs(thermal_fraction(n, a, m_e, m_h, 0) / fraction - 1) < 1e-6
warm = {T: thermal_fraction(n, a, m_e, m_h, T) for T in (77, 300)}
for T in warm:
    direct = thermal_fraction_momentum(n, a, m_e, m_h, T)
    assert abs(direct / warm[T] - 1) < 1e-4
degeneracy = {T: n * 2 * np.pi / (total_mass * KB * T) for T in warm}

exciton = DiscExciton(keldysh, mu, 15 * a, 160)
coarse = DiscExciton(keldysh, mu, 15 * a, 110)
assert exciton.energy <= best.fun + 1e-8
strength_0, _ = exciton.line(0.0)
strength_n, strength_driven = exciton.line(n)
assert abs(strength_driven / strength_n - 1) < 1e-4
line_loss = 1 - strength_n / strength_0
coarse_loss = 1 - coarse.line(n)[0] / coarse.line(0.0)[0]
assert abs(coarse_loss / line_loss - 1) < 0.01
true_fraction = exciton.rigid_fraction(n)

# Saha balance for one species: free^2 / (n - free) = saha
thermal = KB * 300
saha = mu * thermal / (2 * np.pi) * np.exp(exciton.energy / thermal)
free = (-saha + np.sqrt(saha**2 + 4 * saha * n)) / 2
assert 0 < free < n

a_nm = a * BOHR_NM
print(f"coefficient of n a^2, numerical integrals: {coef_numeric:.6f}")
print(f"coefficient of n a^2, 16 pi/7: {coef_formula:.6f}")
print(f"electron mass, hole mass: {m_e:.2f}, {m_h:.2f} electron masses")
print(f"reduced mass, total mass: {mu:.2f}, {total_mass:.2f} electron masses")
print(f"surrounding dielectric constant: {kappa:.1f}")
print(f"screening length: {screening_nm:.1f} nm")
print(f"exciton density per species: {density_cm2:.1e} cm^-2")
print(f"variational decay length a: {a_nm:.4f} nm")
print(f"binding energy, exponential envelope: {-best.fun*HARTREE_EV:.4f} eV")
print(f"binding energy, numerical 1s state: {-exciton.energy*HARTREE_EV:.4f} eV")
print(f"contact amplitude phi(r=0): {np.sqrt(2/np.pi)/a_nm:.4f} nm^-1")
print(f"n a^2: {na2:.6f}")
print(f"peak occupation 8 pi n a^2: {8*np.pi*na2:.4f}")
print(f"blocking fraction, one carrier: {100*fraction/2:.3f} %")
print(f"blocking fraction, both carriers: {100*fraction:.3f} %")
print(f"density where linear law reaches one: {n/fraction/PER_CM2:.3e} cm^-2")
print(f"20-exciton exact fraction / linear law: {ratio_full:.5f}")
print(f"same ratio at half the density: {ratio_half:.5f}")
print(f"blocking fraction, numerical 1s envelope: {100*true_fraction:.3f} %")
for T in warm:
    print(f"blocking fraction with thermal motion, {T} K: {100*warm[T]:.3f} %")
    print(f"degeneracy n lambda^2, {T} K: {degeneracy[T]:.3f}")
print(f"unbound pair fraction, Saha, 300 K: {100*free/n:.2f} %")
print(f"Hartree-Fock loss of line strength: {100*line_loss:.3f} %")
print(f"that loss / blocking, numerical envelope: {line_loss/true_fraction:.3f}")
print(f"ideal 2D Coulomb test energy: {ideal.energy:.4f} hartree")
print(f"ideal 2D Coulomb overlap with exp(-2r): {ideal_overlap:.6f}")
print("success")
```

Running it gives:

```
coefficient of n a^2, numerical integrals: 7.180783
coefficient of n a^2, 16 pi/7: 7.180783
electron mass, hole mass: 0.70, 0.70 electron masses
reduced mass, total mass: 0.35, 1.40 electron masses
surrounding dielectric constant: 4.5
screening length: 4.0 nm
exciton density per species: 5.0e+11 cm^-2
variational decay length a: 1.0478 nm
binding energy, exponential envelope: 0.2190 eV
binding energy, numerical 1s state: 0.2242 eV
contact amplitude phi(r=0): 0.7615 nm^-1
n a^2: 0.005489
peak occupation 8 pi n a^2: 0.1380
blocking fraction, one carrier: 1.971 %
blocking fraction, both carriers: 3.942 %
density where linear law reaches one: 1.269e+13 cm^-2
20-exciton exact fraction / linear law: 0.98195
same ratio at half the density: 0.99096
blocking fraction, numerical 1s envelope: 4.046 %
blocking fraction with thermal motion, 77 K: 3.783 %
degeneracy n lambda^2, 77 K: 0.258
blocking fraction with thermal motion, 300 K: 3.409 %
degeneracy n lambda^2, 300 K: 0.066
unbound pair fraction, Saha, 300 K: 2.51 %
Hartree-Fock loss of line strength: 5.736 %
that loss / blocking, numerical envelope: 1.418
ideal 2D Coulomb test energy: -1.9965 hartree
ideal 2D Coulomb overlap with exp(-2r): 0.999999
success
```
